# Self-energy of a Gaussian charge in a uniaxial dielectric: a program that tests the result

```python
# Self-energy of a spherical Gaussian charge z*e of width sigma in a uniaxial
# medium with relative permittivity diag(perp, perp, axial), axial > perp:
#   U = (z e)^2 A / (8 pi^(3/2) eps0 sigma),
#   A = <1/(n.eps.n)> = arctan(sqrt((axial-perp)/perp)) / sqrt(perp(axial-perp)).
# The density is proportional to exp(-r^2/(2 sigma^2)). Energies in eV,
# lengths in nm. The formula is tested by angular quadrature, by a real-space
# integral, and by extrapolating periodic lattice sums to an infinite cell.
import numpy as np
import sympy as sp
from scipy.constants import e, epsilon_0, pi
from scipy.integrate import quad, dblquad
from scipy.special import erf

COULOMB = e / (4 * pi * epsilon_0) * 1e9      # e^2/(4 pi eps0) in eV nm

# Inputs: rough typical values for rutile TiO2, and a chosen model width
charge = 2
sigma = 0.2
static = (90.0, 170.0)
electronic = (6.8, 8.4)
lattice_a, lattice_c = 0.46, 0.30
edges = np.array([3 * lattice_a, 3 * lattice_a, 5 * lattice_c])
beta = 1e10                                    # J m^5 C^-4, rough order
slope, heating = -1e-3, 60.0                   # 1/K and K, rough


def inverse_average(perp, axial):
    return np.arctan(np.sqrt((axial - perp) / perp)) / np.sqrt(
        perp * (axial - perp))


def isolated_energy(width, eps):
    return (charge**2 * COULOMB / (2 * np.sqrt(pi) * width)
            * inverse_average(*eps))


def periodic_energy(width, eps, scale=1.0):
    """Gaussian in a periodic cell with neutralizing background."""
    lengths = scale * edges
    waves = []
    for length in lengths:
        n_max = int(np.ceil(6.5 * length / (2 * pi * width)))
        waves.append(2 * pi / length * np.arange(-n_max, n_max + 1))
    gx, gy, gz = np.meshgrid(*waves, indexing="ij", sparse=True)
    in_plane = gx**2 + gy**2
    total = in_plane + gz**2
    screened = eps[0] * in_plane + eps[1] * gz**2
    nonzero = total > 1e-12
    lattice_sum = np.sum(np.exp(-width**2 * total[nonzero])
                         / screened[nonzero])
    return (charge**2 * 4 * pi * COULOMB / (2 * np.prod(lengths))
            * lattice_sum)


# Fourier transform of the normalized Gaussian, by radial quadrature
for k in (1.0, 4.0, 9.0):
    transform = quad(lambda r: 4 * pi * r**2 * np.sinc(k * r / pi)
                     * np.exp(-r**2 / (2 * sigma**2))
                     / (2 * pi * sigma**2)**1.5, 0, 12 * sigma)[0]
    assert abs(transform - np.exp(-sigma**2 * k**2 / 2)) < 1e-8

# Angular average and its two convexity bounds
for perp, axial in (static, electronic, (2.0, 30.0), (5.0, 5.001)):
    numeric = quad(lambda m: 1 / (perp * (1 - m**2) + axial * m**2), 0, 1)[0]
    assert abs(numeric / inverse_average(perp, axial) - 1) < 1e-9
    assert 3 / (2 * perp + axial) < numeric < (2 / perp + 1 / axial) / 3

# Expansion near isotropy, with s^2 = (axial - perp)/perp
s = sp.symbols("s", positive=True)
series = sp.series(sp.atan(s) / s, s, 0, 6).removeO()
assert sp.expand(series - (1 - s**2 / 3 + s**4 / 5)) == 0
mean_series = sp.series(1 / (1 + s**2 / 3), s, 0, 6).removeO()
assert sp.expand(series - mean_series - sp.Rational(4, 45) * s**4) == 0

# Point-charge potential: zero divergence off the charge and unit flux
x, y, z, p, a = sp.symbols("x y z p a", positive=True)
green = 1 / (4 * sp.pi * p * sp.sqrt(a)
             * sp.sqrt((x**2 + y**2) / p + z**2 / a))
displacement = [-p * sp.diff(green, x), -p * sp.diff(green, y),
                -a * sp.diff(green, z)]
divergence = sum(sp.diff(d, v) for d, v in zip(displacement, (x, y, z)))
assert sp.simplify(divergence) == 0
outward = sp.lambdify((x, y, z), sum(
    d * v for d, v in zip(displacement, (x, y, z))).subs(
        {p: static[0], a: static[1]}), "numpy")
flux = 2 * pi * quad(lambda m: outward(np.sqrt(1 - m**2), 0.0, m), -1, 1)[0]
assert abs(flux - 1) < 1e-8

# Self-energy in real space: average potential over the pair separation
root_det = static[0] * np.sqrt(static[1])


def pair_integrand(m, r):
    density = np.exp(-r**2 / (4 * sigma**2)) / (4 * pi * sigma**2)**1.5
    metric = np.sqrt((1 - m**2) / static[0] + m**2 / static[1])
    return 4 * pi * r * density / (root_det * metric)


real_space = charge**2 * COULOMB / 2 * dblquad(
    pair_integrand, 0, 16 * sigma, 0, 1)[0]
energy = isolated_energy(sigma, static)
assert abs(real_space / energy - 1) < 1e-7

# Periodic sums extrapolated to an infinite cell of the same shape.
# The tolerance covers the omitted seventh inverse power of the cell size.
scales = np.array([2.5, 4.0, 5.5, 7.0])
periodic_values = [periodic_energy(sigma, static, f) for f in scales]
powers = np.column_stack([scales**-n for n in (0.0, 1.0, 3.0, 5.0)])
extrapolated = np.linalg.solve(powers, periodic_values)[0]
assert abs(extrapolated / energy - 1) < 1e-4
assert abs(periodic_values[-1] / energy - 1) > 1e-2   # images do matter

# Charged-cell correction and its dependence on the model width
periodic = periodic_energy(sigma, static)
correction = energy - periodic
narrow_energy = isolated_energy(sigma / 2, static)
narrow_correction = narrow_energy - periodic_energy(sigma / 2, static)
assert abs(narrow_correction - correction) < 0.1 * (narrow_energy - energy)

# Short waves: inverse screening passes smoothly from static to electronic
# with weight 1 - exp(-k^2 crossover^2); this combines two Gaussian widths.
crossover = lattice_a / pi
wide = np.hypot(sigma, crossover)


def short_wave_shift(energy_function):
    return (energy_function(sigma, electronic)
            - energy_function(wide, electronic)
            - energy_function(sigma, static)
            + energy_function(wide, static))


shift_energy = short_wave_shift(isolated_energy)
radial = quad(lambda k: np.exp(-sigma**2 * k**2)
              * (1 - np.exp(-crossover**2 * k**2)), 0, 8 / sigma)[0]
direct_shift = (charge**2 * COULOMB / pi * radial
                * (inverse_average(*electronic) - inverse_average(*static)))
assert abs(direct_shift / shift_energy - 1) < 1e-7
shift_correction = shift_energy - short_wave_shift(periodic_energy)
shift_double = shift_energy - short_wave_shift(
    lambda w, eps: periodic_energy(w, eps, 2.0))
shift_ratio = shift_correction / shift_double
assert abs(shift_ratio / 8 - 1) < 0.05               # inverse volume law

# Nonlinearity in the isotropic medium that has the same self-energy
effective = 1 / inverse_average(*static)
d_unit = charge * e / (4 * pi * (sigma * 1e-9)**2)


def d_field(u):
    """Displacement in C/m^2 at radius u*sigma, from Gauss's law."""
    enclosed = erf(u / np.sqrt(2)) - np.sqrt(2 / pi) * u * np.exp(-u**2 / 2)
    return d_unit * enclosed / u**2


def radial_integral(power):
    def integrand(u):
        return d_field(u)**power * u**2
    return quad(integrand, 0, 10)[0] + quad(integrand, 10, np.inf)[0]


field_energy = (4 * pi * (sigma * 1e-9)**3 * radial_integral(2)
                / (2 * epsilon_0 * effective) / e)
assert abs(field_energy / energy - 1) < 1e-6
nonlinear_rise = (beta * epsilon_0 * effective / 2
                  * radial_integral(4) / radial_integral(2))
peak_d = np.max(d_field(np.linspace(0.2, 5, 5000)))
peak_field = peak_d / (epsilon_0 * effective)

# Temperature: both permittivities scaled by the same factor
factor = 1 + slope * heating
hot_energy = isolated_energy(sigma, (static[0] * factor, static[1] * factor))

arithmetic = 3 / (2 * static[0] + static[1])
inverse_mean = (2 / static[0] + 1 / static[1]) / 3
average = inverse_average(*static)
root = np.sqrt((static[1] - static[0]) / static[0])

print(f"charge number: {charge}")
print(f"Gaussian width sigma: {sigma:.2f} nm")
print(f"static permittivity perp, axial: {static[0]:.0f}, {static[1]:.0f}")
print(f"electronic perp, axial: {electronic[0]:.1f}, {electronic[1]:.1f}")
print(f"lattice constants a, c: {lattice_a:.2f}, {lattice_c:.2f} nm")
print(f"cell edges: {edges[0]:.2f}, {edges[1]:.2f}, {edges[2]:.2f} nm")
print(f"e^2/(4 pi eps0): {COULOMB:.6f} eV nm")
print(f"arctangent argument: {root:.5f}")
print(f"arctangent: {np.arctan(root):.5f} rad")
print(f"angular average A: {average:.7f}")
print(f"effective permittivity 1/A: {effective:.3f}")
vacuum_energy = charge**2 * COULOMB / (2 * np.sqrt(pi) * sigma)
print(f"self-energy in vacuum: {vacuum_energy:.4f} eV")
print(f"self-energy U: {energy:.6f} eV")
print(f"self-energy U: {energy * e:.4e} J")
print(f"U by real-space integral: {real_space:.6f} eV")
print(f"U by cell extrapolation: {extrapolated:.6f} eV")
print(f"arithmetic-mean permittivity: {1 / arithmetic:.3f}")
print(f"its error in U: {100 * (arithmetic / average - 1):.2f} %")
print(f"harmonic-mean permittivity: {1 / inverse_mean:.3f}")
print(f"its error in U: {100 * (inverse_mean / average - 1):.2f} %")
print(f"periodic energy: {periodic:.6f} eV")
print(f"correction U - periodic: {correction:.6f} eV")
print(f"half width, self-energy: {narrow_energy:.6f} eV")
print(f"half width, correction: {narrow_correction:.6f} eV")
print(f"clamped ions, self-energy: "
      f"{isolated_energy(sigma, electronic):.4f} eV")
print(f"short-wave crossover length: {crossover:.4f} nm")
print(f"short-wave rise of U: {shift_energy:.4f} eV")
print(f"short-wave rise of correction: {shift_correction:.4f} eV")
print(f"same, doubled cell edges: {shift_double:.5f} eV")
print(f"ratio of the last two: {shift_ratio:.3f}")
print(f"nonlinear coefficient beta: {beta:.0e} J m^5 C^-4")
print(f"peak displacement: {peak_d * 100:.2f} uC/cm2")
print(f"peak field, linear medium: {peak_field / 1e8:.3f} MV/cm")
print(f"nonlinear rise of U: {100 * nonlinear_rise:.2f} %")
print(f"permittivity slope: {100 * slope:.1f} %/K")
print(f"heating: {heating:.0f} K")
print(f"thermal rise of U: {100 * (hot_energy / energy - 1):.2f} %")
print("success")
```

Running it gives:

```
charge number: 2
Gaussian width sigma: 0.20 nm
static permittivity perp, axial: 90, 170
electronic perp, axial: 6.8, 8.4
lattice constants a, c: 0.46, 0.30 nm
cell edges: 1.38, 1.38, 1.50 nm
e^2/(4 pi eps0): 1.439965 eV nm
arctangent argument: 0.94281
arctangent: 0.75597 rad
angular average A: 0.0089092
effective permittivity 1/A: 112.244
self-energy in vacuum: 8.1241 eV
self-energy U: 0.072379 eV
self-energy U: 1.1596e-20 J
U by real-space integral: 0.072379 eV
U by cell extrapolation: 0.072379 eV
arithmetic-mean permittivity: 116.667
its error in U: -3.79 %
harmonic-mean permittivity: 106.744
its error in U: 5.15 %
periodic energy: 0.025756 eV
correction U - periodic: 0.046623 eV
half width, self-energy: 0.144759 eV
half width, correction: 0.049777 eV
clamped ions, self-energy: 1.1124 eV
short-wave crossover length: 0.1464 nm
short-wave rise of U: 0.2008 eV
short-wave rise of correction: 0.0350 eV
same, doubled cell edges: 0.00439 eV
ratio of the last two: 7.990
nonlinear coefficient beta: 1e+10 J m^5 C^-4
peak displacement: 13.64 uC/cm2
peak field, linear medium: 1.373 MV/cm
nonlinear rise of U: 2.83 %
permittivity slope: -0.1 %/K
heating: 60 K
thermal rise of U: 6.38 %
success
```
